# Choosing the slab width for grain-boundary conductance through a cusp barrier: a program that tests the result

```python
"""Grain-boundary conductance through a cusp-shaped depletion barrier.

Result under test: g = (2e^2/h) sum_valleys m_par/(2 pi hbar^2) int T(E) f(E) dE
for V(x) = EB (1-|x|/w)^2, |x| < w.  T from slab matrices has an error of
order h^2 (h = slab width), and for wide barriers g tends to the thermionic
value with relative excess C*delta/kT, delta = (hbar^2 F^2/(2 m_x))^(1/3).
F = 2 EB/w: slope at the cusp; m_x: mass along the boundary normal;
m_par: density-of-states mass of the transverse motion; f: Fermi function.
Energies in eV, lengths in nm, masses in free-electron masses.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import airy, expit

H = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m0), eV nm^2
EPS0 = sc.epsilon_0 / sc.e * 1e-9                # e/(V nm)
KB = sc.k / sc.e                                 # eV/K
G0 = 2 * sc.e**2 / sc.h                          # S

# Rough typical values for n-type polycrystalline germanium
M_L, M_T, EPS_R, GAP, LATTICE = 1.6, 0.08, 16.0, 0.66, 0.566
DOPING_CM3, EB, TEMP = 1e17, 0.20, 300.0
GRAIN, MOBILITY = 500.0, 2500.0                  # nm, cm^2/Vs
N = DOPING_CM3 * 1e-21                           # nm^-3
W = np.sqrt(2 * EPS_R * EPS0 * EB / N)           # nm
AXES = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def inverse_mass(axis, ml, mt):
    return np.eye(3) / mt + (1 / ml - 1 / mt) * np.outer(axis, axis)


def projected_masses(axis, normal, ml, mt):
    mx = 1 / (normal @ inverse_mass(axis, ml, mt) @ normal)
    return mx, np.sqrt(ml * mt**2 / mx)


def fermi_half(eta):
    """Normalized Fermi integral of order 1/2."""
    return quad(lambda t: 4 / np.sqrt(np.pi) * t**2 * expit(eta - t**2), 0, 8)[0]


def band_density(kT):
    md = (M_L * M_T**2) ** (1 / 3)
    return 4 * 2 * (md * kT / (4 * np.pi * H)) ** 1.5


def chemical_potential(kT):
    nc = band_density(kT)
    return kT * brentq(lambda eta: nc * fermi_half(eta) / N - 1, -15, 5)


def cusp_energy(mx, w):
    return (H / mx * (2 * EB / w) ** 2) ** (1 / 3)


def slab_transmission(E, mx, w, n):
    """Slab product; n even keeps the cusp on a slab edge."""
    assert n % 2 == 0
    h = 2 * w / n
    centres = -w + (np.arange(n) + 0.5) * h
    potential = EB * (1 - np.abs(centres) / w) ** 2
    k = np.sqrt(E * mx / H)
    psi, dpsi = np.ones_like(E, dtype=complex), 1j * k
    log_scale = np.zeros_like(E)
    for j, v in enumerate(potential[::-1]):
        q = np.sqrt((E - v) * mx / H + 0j)
        c, s = np.cos(q * h), np.sin(q * h)
        psi, dpsi = c * psi - s / q * dpsi, q * s * psi + c * dpsi
        if j % 20 == 19:
            size = np.abs(psi) + np.abs(dpsi)
            psi, dpsi = psi / size, dpsi / size
            log_scale += np.log(size)
    incident = np.abs(psi + dpsi / (1j * k)) / 2
    return np.exp(-2 * (log_scale + np.log(incident)))


def wave_equation(x, y, E, mx, w):
    half = len(y) // 2
    v = EB * (1 - abs(x) / w) ** 2
    return np.concatenate([y[half:], (v - E) * mx / H * y[:half]])


def ode_transmission(E, mx, w):
    """Parity formula with the smooth potential, integrated over one half."""
    k = np.sqrt(E * mx / H)
    start = np.concatenate([np.ones_like(E) + 0j, 1j * k])
    sol = solve_ivp(wave_equation, (w, 0), start, method="DOP853",
                    rtol=1e-9, atol=1e-9, args=(E, mx, w))
    assert sol.success
    u, du = sol.y[:len(E), -1], sol.y[len(E):, -1]
    return k**2 / (np.abs(u) ** 2 * np.abs(du) ** 2)


GX, GW = np.polynomial.legendre.leggauss(40)


def energy_nodes(mx, w, kT):
    d = cusp_energy(mx, w)
    edges = [0, max(EB - 6 * d, 0.1 * EB), EB, EB + 6 * d, EB + 6 * d + 30 * kT]
    E = [a + (b - a) * (GX + 1) / 2 for a, b in zip(edges[:-1], edges[1:])]
    wt = [(b - a) * GW / 2 for a, b in zip(edges[:-1], edges[1:])]
    return np.concatenate(E), np.concatenate(wt)


def prefactor(mpar):
    return G0 * mpar / (4 * np.pi * H) * 1e14    # S/(cm^2 eV)


def classical(mpar, kT, mu):
    return prefactor(mpar) * kT * np.log1p(np.exp((mu - EB) / kT))


def conductance(mx, mpar, w, kT, mu, n=None):
    """n slabs, or the differential equation when n is None."""
    E, wt = energy_nodes(mx, w, kT)
    T = ode_transmission(E, mx, w) if n is None else slab_transmission(E, mx, w, n)
    part = wt * T * expit((mu - E) / kT)
    return prefactor(mpar) * part.sum(), part[E < EB].sum() / part.sum()


def cusp_transmission(s):
    ai, dai, bi, dbi = airy(-s)
    return 1 / (np.pi**2 * (ai**2 + bi**2) * (dai**2 + dbi**2))


def cusp_moment(tau):
    below = quad(lambda s: cusp_transmission(s) * np.exp(-s * tau), -20, 0,
                 limit=200)[0]
    above = quad(lambda s: (1 - cusp_transmission(s)) * np.exp(-s * tau), 0, 60,
                 limit=200)[0]
    return below - above


# --- Prefactor and density against three-dimensional k-space sums
# (hbar = kT = e = 1, tilted ellipsoid, trial transmission Ex/(1+Ex))
NORMAL = np.array([1.0, 0.0, 0.0])
ml, mt, eta = 1.0, 0.25, -1.0
inv = inverse_mass(AXES[0], ml, mt)
mx_test, mp_test = projected_masses(AXES[0], NORMAL, ml, mt)
grid = np.linspace(-7, 7, 101)
step = grid[1] - grid[0]
K = np.stack(np.meshgrid(grid, grid, grid, indexing="ij")).reshape(3, -1)
velocity = inv @ K
occupation = expit(eta - 0.5 * np.sum(K * velocity, axis=0))
vx = np.maximum(velocity[0], 0)
ex = 0.5 * vx**2 / inv[0, 0]
cell = 2 * (step / (2 * np.pi)) ** 3
g_sum = cell * np.sum(vx * ex / (1 + ex) * occupation * (1 - occupation))
g_formula = mp_test / (2 * np.pi**2) * quad(
    lambda e: e / (1 + e) * expit(eta - e), 0, 40)[0]
assert abs(g_sum / g_formula - 1) < 2e-3
n_formula = 2 * ((ml * mt**2) ** (1 / 3) / (2 * np.pi)) ** 1.5 * fermi_half(eta)
assert abs(cell * occupation.sum() / n_formula - 1) < 2e-3
del K, velocity, occupation, vx, ex

# --- Main example: [100] normal, four equivalent valleys
kT = KB * TEMP
mu = chemical_potential(kT)
mx, mp_one = projected_masses(AXES[0], NORMAL, M_L, M_T)
for axis in AXES:
    assert np.allclose(projected_masses(axis, NORMAL, M_L, M_T), (mx, mp_one))
mpar = 4 * mp_one
slope = 2 * EB / W
delta = cusp_energy(mx, W)
length = delta / slope
g_ref, below_share = conductance(mx, mpar, W, kT, mu)
g_cl = classical(mpar, kT, mu)
slab_counts = [60, 120, 240, 480]
g_slab = [conductance(mx, mpar, W, kT, mu, n)[0] for n in slab_counts]
errors = [g / g_ref - 1 for g in g_slab]
assert abs(errors[-1]) < 2e-3
assert 3.8 < errors[-2] / errors[-1] < 4.2

# --- Coefficient of h^2 in T at one energy, from perturbation theory
E1 = 0.18
k1 = np.sqrt(E1 * mx / H)
first = np.exp(1j * k1 * W)
sol = solve_ivp(wave_equation, (W, -W), np.array([first, 1j * k1 * first]),
                method="DOP853", rtol=1e-11, atol=1e-11, dense_output=True,
                args=(E1, mx, W))
u_end, du_end = sol.y[:, -1]
t_amp = 1 / ((u_end + du_end / (1j * k1)) / 2 * np.exp(1j * k1 * W))
xg, wg = np.polynomial.legendre.leggauss(200)
xg, wg = W * (xg + 1) / 2, W * wg / 2
right = np.array([sol.sol(x) for x in xg]).T
left = np.array([sol.sol(-x) for x in xg]).T
product = right[0] * left[0]
dproduct = right[1] * left[0] - right[0] * left[1]
d1, d2 = -2 * EB / W * (1 - xg / W), 2 * EB / W**2
moment = 2 * np.sum(wg * (d2 * product / 24 + d1 * dproduct / 12))
h1 = 2 * W / 240
predicted = -2 * h1**2 * np.real(mx / (2 * H) * t_amp * moment / (1j * k1))
T1 = abs(t_amp) ** 2
observed = slab_transmission(np.array([E1]), mx, W, 240)[0] / T1 - 1
assert abs(observed / predicted - 1) < 0.03

# --- Approach to the thermionic limit
C = cusp_moment(0.0)
wide = []
for factor in (1, 8, 64):
    w = factor * W
    n = 480 if factor == 1 else 2 * int(np.ceil(w))
    ratio = conductance(mx, mpar, w, kT, mu, n)[0] / g_cl
    tau = cusp_energy(mx, w) / kT
    top = slab_transmission(np.array([EB]), mx, w, n)[0]
    wide.append((factor, w, tau, ratio, 1 + tau * cusp_moment(tau), top))
assert wide[0][3] > wide[1][3] > wide[2][3] > 1
assert abs((wide[2][3] - 1) / (wide[2][4] - 1) - 1) < 0.03
assert abs((wide[2][3] - 1) / (C * wide[2][2]) - 1) < 0.10
assert abs(cusp_transmission(0.0) - 0.75) < 1e-12
assert abs(wide[2][5] - 0.75) < 0.01

# --- Lower temperature and the other boundary normal
kT2 = KB * 200
mu2 = chemical_potential(kT2)
g200 = conductance(mx, mpar, W, kT2, mu2, 480)[0]
ratio200 = g200 / classical(mpar, kT2, mu2)
n111 = np.ones(3) / np.sqrt(3)
masses111 = [projected_masses(a, n111, M_L, M_T) for a in AXES]
g111 = sum(conductance(a, b, W, kT, mu, 480)[0] for a, b in masses111)

# --- Electron tail: first integral of Poisson's equation, tested by integration
tail = solve_ivp(lambda x, y: [y[1], 1 - np.exp(-y[0])], (0, 13), [1e-4, 1e-4],
                 rtol=1e-10, atol=1e-12).y[:, -1]
assert tail[0] > 5
assert abs(tail[1] ** 2 / 2 - (tail[0] - 1 + np.exp(-tail[0]))) < 1e-3
EB_tail = brentq(lambda p: p - kT * (1 - np.exp(-p / kT)) - EB, EB, EB + 2 * kT)

# --- Potential fluctuations, grounded planes at the depletion edges
dopant_int = quad(lambda s: (np.tanh(s) / s - 1 + np.tanh(s) ** 2)
                  / (8 * np.pi * s), 1e-6, np.inf, limit=200)[0]
ya, wa = np.polynomial.legendre.leggauss(60)
za, wz = np.polynomial.legendre.leggauss(80)
ya, wa, za, wz = (ya + 1) / 2, wa / 2, (za + 1) / 2, wz / 2
depth, radius = ya**2, 8 * za**2
images = np.arange(-100, 101)
sign = np.where(images % 2 == 0, 1.0, -1.0)
sign[[0, -1]] *= 0.5
dist = np.sqrt(radius[None, :, None] ** 2
               + (depth[:, None, None] - 2 * images) ** 2)
green = np.sum(sign / dist, axis=2) / (4 * np.pi)
real_int = 2 * np.sum((wa * 2 * ya)[:, None] * (wz * 16 * za)[None, :]
                      * 2 * np.pi * radius[None, :] * green**2)
assert abs(real_int / dopant_int - 1) < 0.01
coulomb = 1 / (EPS_R * EPS0)
sheet = 2 * N * W
sig_dop = np.sqrt(N * W * coulomb**2 * dopant_int)
trap_int = quad(lambda s: np.tanh(s) ** 2 / s, 1e-9, W / length)[0]
sig_trap = np.sqrt(sheet * coulomb**2 / (8 * np.pi) * trap_int)
patch_factor = np.exp((sig_dop**2 + sig_trap**2) / (2 * kT**2))

# --- Other sizes
m_cond = 3 / (1 / M_L + 2 / M_T)
relax = MOBILITY * 1e-4 * m_cond * sc.m_e / sc.e
v_mean = np.sqrt(8 * sc.k * TEMP / (np.pi * m_cond * sc.m_e))
free_path = v_mean * relax * 1e9
g_grain = sc.e * DOPING_CM3 * MOBILITY / (GRAIN * 1e-7)
mu_eff = g_ref * GRAIN * 1e-7 / (sc.e * DOPING_CM3)
angle = np.degrees(np.sqrt(mp_one * kT / H) / (np.sqrt(3) * np.pi / LATTICE))
boltz = np.exp(mu / kT) * band_density(kT) / N

print(f"masses m_l, m_t (m0): {M_L}, {M_T}; permittivity {EPS_R}")
print(f"doping {DOPING_CM3:.1e} cm^-3; barrier {EB:.2f} eV; T {TEMP:.0f} K")
print(f"grain size {GRAIN:.0f} nm; grain mobility {MOBILITY:.0f} cm2/Vs")
print(f"gap {GAP:.2f} eV; lattice constant {LATTICE:.3f} nm")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"half width w = {W:.2f} nm; sheet charge = {sheet*1e14:.3e} e/cm2")
print(f"cusp slope F/e = {slope*10:.4f} MV/cm = {slope:.5f} V/nm")
print(f"m_x = {mx:.4f} m0; m_par per valley = {mp_one:.4f} m0")
print(f"band density Nc = {band_density(kT)*1e21:.3e} cm^-3")
print(f"chemical potential from band edge = {mu:.4f} eV")
print(f"barrier top above Fermi level = {EB-mu:.4f} eV")
print(f"cusp energy delta = {delta:.5f} eV; delta/F = {length:.3f} nm")
print(f"conductance g (ODE) = {g_ref:.5e} S/cm2")
print(f"thermionic g_cl = {g_cl:.5e} S/cm2; g/g_cl = {g_ref/g_cl:.4f}")
print(f"share of g carried below barrier top = {below_share:.4f}")
print(f"barrier-limited mobility = {mu_eff:.3f} cm2/Vs")
for n, g, err in zip(slab_counts, g_slab, errors):
    print(f"slabs {n}: h {2*W/n:.3f} nm, g {g:.5e} S/cm2, rel. error {err:.3e}")
print(f"error ratio 240/480 slabs = {errors[-2]/errors[-1]:.4f}")
print(f"T at {E1} eV = {T1:.5f}; 240-slab relative error:")
print(f"  observed {observed:.4e}, predicted {predicted:.4e}")
print(f"cusp constant C = {C:.5f}; ideal cusp T at top = "
      f"{cusp_transmission(0.0):.4f}")
for factor, w, tau, ratio, ideal, top in wide:
    print(f"width x{factor}: w {w:.1f} nm, delta/kT {tau:.4f}, T(top) {top:.4f}")
    print(f"  g/g_cl {ratio:.5f}, Airy {ideal:.5f}, 1+C delta/kT {1+C*tau:.5f}")
print(f"200 K: g = {g200:.4e} S/cm2, g/g_cl = {ratio200:.4f}")
print(f"[111] normal: g = {g111:.4e} S/cm2, ratio to [100] {g111/g_slab[-1]:.4f}")
print(f"degeneracy: exp(mu/kT) Nc/N = {boltz:.5f}")
print(f"barrier at same sheet charge with electron tail = {EB_tail:.4f} eV")
print(f"  thermionic factor from this rise = {np.exp(-(EB_tail-EB)/kT):.4f}")
print(f"layer kT/F = {kT/slope:.2f} nm; mean free path = {free_path:.1f} nm")
print(f"layer kT/F at width x64 = {64*kT/slope:.0f} nm")
print(f"grain interior conductance = {g_grain:.3e} S/cm2")
print(f"valley mismatch angle, mean mass (varies with axis) = {angle:.2f} degrees")
print(f"film field giving kT/e per boundary = {kT/GRAIN*1e7:.0f} V/cm")
print(f"rms potential: dopants {sig_dop:.4f} eV, random traps {sig_trap:.4f} eV")
print(f"rough patch-average factor from both = {patch_factor:.2f}")
print("every check passed")
```

It prints:

```
masses m_l, m_t (m0): 1.6, 0.08; permittivity 16.0
doping 1.0e+17 cm^-3; barrier 0.20 eV; T 300 K
grain size 500 nm; grain mobility 2500 cm2/Vs
gap 0.66 eV; lattice constant 0.566 nm
thermal energy kT = 0.02585 eV
half width w = 59.47 nm; sheet charge = 1.189e+12 e/cm2
cusp slope F/e = 0.0673 MV/cm = 0.00673 V/nm
m_x = 0.1171 m0; m_par per valley = 0.2957 m0
band density Nc = 1.016e+19 cm^-3
chemical potential from band edge = -0.1194 eV
barrier top above Fermi level = 0.3194 eV
cusp energy delta = 0.02451 eV; delta/F = 3.644 nm
conductance g (ODE) = 3.19843e+03 S/cm2
thermionic g_cl = 2.13508e+03 S/cm2; g/g_cl = 1.4980
share of g carried below barrier top = 0.3818
barrier-limited mobility = 9.982 cm2/Vs
slabs 60: h 1.982 nm, g 3.28650e+03 S/cm2, rel. error 2.753e-02
slabs 120: h 0.991 nm, g 3.22013e+03 S/cm2, rel. error 6.783e-03
slabs 240: h 0.496 nm, g 3.20383e+03 S/cm2, rel. error 1.689e-03
slabs 480: h 0.248 nm, g 3.19978e+03 S/cm2, rel. error 4.219e-04
error ratio 240/480 slabs = 4.0038
T at 0.18 eV = 0.14828; 240-slab relative error:
  observed 3.8506e-03, predicted 3.8391e-03
cusp constant C = 0.28222; ideal cusp T at top = 0.7500
width x1: w 59.5 nm, delta/kT 0.9480, T(top) 0.7568
  g/g_cl 1.49867, Airy 1.50027, 1+C delta/kT 1.26756
width x8: w 475.8 nm, delta/kT 0.2370, T(top) 0.7532
  g/g_cl 1.08066, Airy 1.07988, 1+C delta/kT 1.06689
width x64: w 3806.2 nm, delta/kT 0.0593, T(top) 0.7508
  g/g_cl 1.01759, Airy 1.01754, 1+C delta/kT 1.01672
200 K: g = 1.0923e+02 S/cm2, g/g_cl = 1.9931
[111] normal: g = 3.0507e+03 S/cm2, ratio to [100] 0.9534
degeneracy: exp(mu/kT) Nc/N = 1.00349
barrier at same sheet charge with electron tail = 0.2258 eV
  thermionic factor from this rise = 0.3679
layer kT/F = 3.84 nm; mean free path = 52.3 nm
layer kT/F at width x64 = 246 nm
grain interior conductance = 8.011e+05 S/cm2
valley mismatch angle, mean mass (varies with axis) = 2.67 degrees
film field giving kT/e per boundary = 517 V/cm
rms potential: dopants 0.0174 eV, random traps 0.0426 eV
rough patch-average factor from both = 4.88
every check passed
```
